# Logarithmic Sensitivity of Capacitance Equals the Regional Share of Field Energy: test program

```python
"""
Result under test: for a capacitor filled with linear dielectrics,
    d ln C / d ln k_i = W_i / W   and   sum_i W_i / W = 1,
C   : charge on the driven conductor per volt, all other conductors at 0 V
k_i : relative permittivity of region i;  W_i : field energy in region i
W   : total field energy.
Also tested: the law for a coupling capacitance (mixed-field shares), the
energy slope at fixed charge, and bounds on C after finite changes of k.
Method: two-dimensional square grid, potentials on nodes, k on cells.
C comes from conductor charge; energies come from cell-by-cell integration.
"""
import numpy as np
from scipy import constants as const
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu

FREE, GROUND, LINE, NEIGHBOUR = -1, 0, 1, 2
UNIT = const.epsilon_0 * 1e12      # dimensionless 2D capacitance -> aF/um


def stiffness(k_cells):
    """Matrix that turns node potentials into node charges (units of eps0)."""
    nx, ny = k_cells.shape
    index = np.arange((nx + 1) * (ny + 1)).reshape(nx + 1, ny + 1)
    pad = np.pad(k_cells, 1)
    gx = 0.5 * (pad[1:-1, :-1] + pad[1:-1, 1:])
    gy = 0.5 * (pad[:-1, 1:-1] + pad[1:, 1:-1])
    a = np.concatenate([index[:-1, :].ravel(), index[:, :-1].ravel()])
    b = np.concatenate([index[1:, :].ravel(), index[:, 1:].ravel()])
    g = np.concatenate([gx.ravel(), gy.ravel()])
    rows = np.concatenate([a, b, a, b])
    cols = np.concatenate([a, b, b, a])
    vals = np.concatenate([g, g, -g, -g])
    return coo_matrix((vals, (rows, cols)), shape=(index.size,) * 2).tocsr()


def solve(k_cells, labels, driven=LINE):
    """Potential for 1 V on one conductor, and the charges on both lines."""
    matrix = stiffness(k_cells)
    flat = labels.ravel()
    free = np.flatnonzero(flat == FREE)
    phi = (flat == driven).astype(float)
    rhs = -(matrix @ phi)[free]
    block = matrix[free][:, free].tocsc()
    phi[free] = splu(block, permc_spec="MMD_AT_PLUS_A").solve(rhs)
    charge = matrix @ phi
    return (phi.reshape(labels.shape), charge[flat == LINE].sum(),
            charge[flat == NEIGHBOUR].sum())


def cell_dot(p, q):
    """Integral of grad p . grad q over each cell."""
    x = np.diff(p, axis=0) * np.diff(q, axis=0)
    y = np.diff(p, axis=1) * np.diff(q, axis=1)
    return 0.5 * (x[:, :-1] + x[:, 1:] + y[:-1, :] + y[1:, :])


# ---- closed-form case: checkerboard of quadrants, C = sqrt(k1 k2) ----
def checkerboard(n, k1, k2):
    half = np.arange(n) < n // 2
    first = half[:, None] == half[None, :]
    k_cells = np.where(first, k1, k2)
    labels = np.full((n + 1, n + 1), FREE)
    labels[:, 0], labels[:, -1] = GROUND, LINE
    phi, cap, _ = solve(k_cells, labels)
    return cap, (k_cells * cell_dot(phi, phi))[first].sum() / cap


K1, K2 = 1.0, 3.0
board_coarse, _ = checkerboard(50, K1, K2)
board_cap, board_share = checkerboard(200, K1, K2)
board_exact = np.sqrt(K1 * K2)
# tolerance 1e-2: the field is singular where the four quadrants meet
assert abs(board_cap / board_exact - 1) < 1e-2
assert abs(board_share - 0.5) < 1e-2
assert abs(board_cap - board_exact) < 0.5 * abs(board_coarse - board_exact)

# ---- wiring cross-section, lengths in nm ----
WIDTH, GAP, HEIGHT, BELOW, CAP, ABOVE, SKIN = 20, 20, 40, 40, 5, 40, 2
PITCH = WIDTH + GAP
TOP = BELOW + HEIGHT
TOTAL = TOP + CAP + ABOVE
NAMES = ["below, far half", "below, near half", "between lines",
         "damaged sidewall", "cap layer", "above cap"]
K = np.array([2.7, 2.7, 2.7, 4.0, 5.0, 2.7])
BETWEEN, DAMAGED, CAPLAYER = 2, 3, 4


def geometry(per_nm):
    """Region number of each cell (-1 in metal) and conductor of each node."""
    def distance(x):
        return np.abs(np.mod(x, PITCH) - PITCH / 2)
    nx, ny = 3 * PITCH * per_nm, TOTAL * per_nm
    x = ((np.arange(nx) + 0.5) / per_nm)[:, None]
    y = ((np.arange(ny) + 0.5) / per_nm)[None, :]
    d = distance(x) + 0 * y
    y = y + 0 * x
    level = (y > BELOW) & (y < TOP)
    region = np.full((nx, ny), 5)
    region[y < TOP + CAP] = CAPLAYER
    region[level] = BETWEEN
    region[level & (d < WIDTH / 2 + SKIN)] = DAMAGED
    region[level & (d < WIDTH / 2)] = -1
    region[y < BELOW] = 1
    region[y < BELOW / 2] = 0
    xn = (np.arange(nx + 1) / per_nm)[:, None]
    yn = (np.arange(ny + 1) / per_nm)[None, :]
    metal = ((distance(xn) <= WIDTH / 2 + 1e-9)
             & (yn >= BELOW - 1e-9) & (yn <= TOP + 1e-9))
    centre = (np.abs(xn - 1.5 * PITCH) < PITCH / 2) & (yn > -1)
    labels = np.full(metal.shape, FREE)
    labels[metal & centre] = LINE
    labels[metal & ~centre] = NEIGHBOUR
    labels[:, 0] = labels[:, -1] = GROUND
    return region, labels


def fill(region, k_values):
    return np.where(region >= 0, np.asarray(k_values)[region], 0.0)


def by_region(region, density):
    return np.array([density[region == i].sum() for i in range(len(K))])


region, labels = geometry(1)
k_cells = fill(region, K)
phi_a, cap, q_neighbour = solve(k_cells, labels)
phi_b, _, _ = solve(k_cells, labels, NEIGHBOUR)
coupling = -q_neighbour
share = by_region(region, k_cells * cell_dot(phi_a, phi_a)) / cap
mixed = by_region(region, k_cells * cell_dot(phi_a, phi_b)) / q_neighbour
area = by_region(region, np.ones(region.shape))
area = area / area.sum()

# Slopes from re-solved charges, without using any energy
STEP = 1e-3
slope, slope_coupling = np.zeros(len(K)), np.zeros(len(K))
for i in range(len(K)):
    runs = []
    for sign in (1, -1):
        k_new = K.copy()
        k_new[i] *= np.exp(sign * STEP)
        runs.append(solve(fill(region, k_new), labels))
    slope[i] = np.log(runs[0][1] / runs[1][1]) / (2 * STEP)
    slope_coupling[i] = np.log(runs[0][2] / runs[1][2]) / (2 * STEP)
    if i == BETWEEN:
        response = (runs[0][0] - runs[1][0]) / (2 * STEP)
        energies = []
        for sign, run in zip((1, -1), runs):
            k_new = K.copy()
            k_new[i] *= np.exp(sign * STEP)
            unit_charge_phi = run[0] / run[1]
            energies.append(0.5 * (fill(region, k_new) * cell_dot(
                unit_charge_phi, unit_charge_phi)).sum())
        slope_fixed_charge = np.log(energies[0] / energies[1]) / (2 * STEP)

# tolerance 2e-6: central differences with a step of 1e-3
assert np.max(np.abs(slope - share)) < 2e-6
assert abs(share.sum() - 1) < 1e-9 and abs(slope.sum() - 1) < 2e-6
assert np.all(share > 0)
assert np.max(np.abs(slope_coupling - mixed)) < 2e-6
assert abs(mixed.sum() - 1) < 1e-9 and mixed[0] < 0
assert abs(slope_fixed_charge + share[BETWEEN]) < 2e-6

# The field responds, yet its first-order effect on the energy cancels
cross = 2 * by_region(region, k_cells * cell_dot(phi_a, response)) / cap
response_size = np.sqrt((k_cells * cell_dot(response, response)).sum() / cap)
assert response_size > 1e-3 and abs(cross.sum()) < 1e-8
assert abs(cross[BETWEEN]) > 1e-4


# ---- finite changes: tangent estimate (upper bound) and lower bound ----
def finite_change(i, k_value):
    k_new = K.copy()
    k_new[i] = k_value
    actual = solve(fill(region, k_new), labels)[1]
    upper = cap * np.sum(share * k_new / K)
    lower = cap / np.sum(share * K / k_new)
    assert lower < actual < upper
    return lower, actual, upper


K_CAP_NEW, K_AIR = 4.0, 1.0
cap_change = finite_change(CAPLAYER, K_CAP_NEW)
air_change = finite_change(BETWEEN, K_AIR)

# ---- size of what the model leaves out ----
region_f, labels_f = geometry(2)
k_fine = fill(region_f, K)
phi_f, cap_f, _ = solve(k_fine, labels_f)
share_f = by_region(region_f, k_fine * cell_dot(phi_f, phi_f)) / cap_f
assert abs(cap_f / cap - 1) < 0.04 and np.max(np.abs(share_f - share)) < 0.03

open_labels = labels.copy()
open_labels[:, 0] = open_labels[:, -1] = FREE
phi_o, cap_o, _ = solve(k_cells, open_labels)
share_o = by_region(region, k_cells * cell_dot(phi_o, phi_o)) / cap_o

VOLT, BREAKDOWN = 0.7, 5.0                    # V, MV/cm
mean_field = VOLT / GAP * 10                  # 1 V/nm = 10 MV/cm
peak = VOLT * np.sqrt(cell_dot(phi_a, phi_a).max()) * 10
peak_f = VOLT * np.sqrt(cell_dot(phi_f, phi_f).max()) * 2 * 10

DENSITY = 8e28                                # conduction electrons, m^-3
fermi = const.hbar**2 * (3 * np.pi**2 * DENSITY)**(2 / 3) / (2 * const.m_e)
screening = np.sqrt(2 * const.epsilon_0 * fermi
                    / (3 * DENSITY * const.e**2)) * 1e9
series = (GAP - 2 * SKIN) / K[BETWEEN] + 2 * SKIN / K[DAMAGED]
penetration = 2 * screening / series
ROUGH, WARMING, K_DRIFT = 1.0, 80.0, 1e-4     # nm, K, 1/K

print(f"Checkerboard k: {K1:.1f}, {K2:.1f}; C/eps0 exact {board_exact:.4f}")
print(f"  grid C/eps0 {board_cap:.4f}; energy share of k1 {board_share:.4f}")
print(f"Line width, gap, height: {WIDTH}, {GAP}, {HEIGHT} nm")
print(f"Below, cap, above, skin: {BELOW}, {CAP}, {ABOVE}, {SKIN} nm")
print(f"C of driven line, 1 nm grid: {cap * UNIT:.2f} aF/um")
print(f"Coupling C to both neighbours: {coupling * UNIT:.2f} aF/um")
print("Region: k | area share | energy share | slope of ln C")
for i, name in enumerate(NAMES):
    print(f"  {name}: {K[i]:.1f} | {area[i]:.4f} | {share[i]:.5f}"
          f" | {slope[i]:.5f}")
print(f"Sum of energy shares {share.sum():.6f}; of slopes {slope.sum():.6f}")
print(f"Largest |slope - share|: {np.max(np.abs(slope - share)):.1e}")
print("Region: mixed share | slope of ln(coupling C)")
for i, name in enumerate(NAMES):
    print(f"  {name}: {mixed[i]:.5f} | {slope_coupling[i]:.5f}")
print(f"Sum of mixed shares: {mixed.sum():.6f}")
print("Response to ln k between lines:")
print(f"  relative field response (energy norm): {response_size:.4f}")
print(f"  cross term/C, between lines: {cross[BETWEEN]:.5f}")
print(f"  cross term/C, all other regions: "
      f"{cross.sum() - cross[BETWEEN]:.5f}")
print(f"  slope of ln W at fixed charge: {slope_fixed_charge:.5f}")
for title, values in ((f"Cap k {K[CAPLAYER]:.1f} -> {K_CAP_NEW:.1f}",
                       cap_change),
                      (f"Between lines k {K[BETWEEN]:.1f} -> {K_AIR:.1f}",
                       air_change)):
    low, act, up = (v * UNIT for v in values)
    print(f"{title}: C in aF/um")
    print(f"  lower {low:.2f}, solved {act:.2f}, tangent {up:.2f}")
    print(f"  change: solved {100 * (values[1] / cap - 1):.2f} %, "
          f"tangent {100 * (values[2] / cap - 1):.2f} %")
print(f"C on 0.5 nm grid: {cap_f * UNIT:.2f} aF/um "
      f"({100 * (cap_f / cap - 1):.2f} %)")
print(f"  largest shift of a share: {np.max(np.abs(share_f - share)):.4f}")
print(f"C with no-flux walls in place of planes: {cap_o * UNIT:.2f} aF/um "
      f"({100 * (cap_o / cap - 1):.1f} %)")
print(f"  share between lines then: {share_o[BETWEEN]:.4f}")
print(f"Voltage {VOLT:.1f} V; mean gap field {mean_field:.2f} MV/cm")
print(f"  corner-cell field, 1 and 0.5 nm: {peak:.2f}, {peak_f:.2f} MV/cm")
print(f"  rough breakdown field taken: {BREAKDOWN:.1f} MV/cm")
print(f"Metal electron density taken: {DENSITY:.1e} m^-3")
print(f"  sharp-edge Thomas-Fermi model: screening length {screening:.4f} nm; "
      f"gap C lowered by about {100 * penetration:.1f} %")
print(f"Long-wave roughness {ROUGH:.1f} nm rms, gap of single k: C up by about "
      f"{100 * (ROUGH / GAP)**2:.2f} %")
print(f"Warming {WARMING:.0f} K, k drift {K_DRIFT:.0e} /K: "
      f"C shift {100 * WARMING * K_DRIFT:.1f} %")
print("all tests passed")
```

Printed output:

```
Checkerboard k: 1.0, 3.0; C/eps0 exact 1.7321
  grid C/eps0 1.7324; energy share of k1 0.4992
Line width, gap, height: 20, 20, 40 nm
Below, cap, above, skin: 40, 5, 40, 2 nm
C of driven line, 1 nm grid: 188.93 aF/um
Coupling C to both neighbours: 144.10 aF/um
Region: k | area share | energy share | slope of ln C
  below, far half: 2.7 | 0.1905 | 0.03314 | 0.03314
  below, near half: 2.7 | 0.1905 | 0.16421 | 0.16421
  between lines: 2.7 | 0.1524 | 0.45532 | 0.45532
  damaged sidewall: 4.0 | 0.0381 | 0.09540 | 0.09540
  cap layer: 5.0 | 0.0476 | 0.11889 | 0.11889
  above cap: 2.7 | 0.3810 | 0.13305 | 0.13305
Sum of energy shares 1.000000; of slopes 1.000000
Largest |slope - share|: 2.1e-08
Region: mixed share | slope of ln(coupling C)
  below, far half: -0.03363 | -0.03363
  below, near half: 0.13606 | 0.13606
  between lines: 0.59306 | 0.59306
  damaged sidewall: 0.12334 | 0.12334
  cap layer: 0.14481 | 0.14481
  above cap: 0.03636 | 0.03636
Sum of mixed shares: 1.000000
Response to ln k between lines:
  relative field response (energy norm): 0.2584
  cross term/C, between lines: -0.13354
  cross term/C, all other regions: 0.13354
  slope of ln W at fixed charge: -0.45532
Cap k 5.0 -> 4.0: C in aF/um
  lower 183.47, solved 184.28, tangent 184.43
  change: solved -2.46 %, tangent -2.38 %
Between lines k 2.7 -> 1.0: C in aF/um
  lower 106.50, solved 129.11, tangent 134.77
  change: solved -31.66 %, tangent -28.67 %
C on 0.5 nm grid: 188.54 aF/um (-0.20 %)
  largest shift of a share: 0.0011
C with no-flux walls in place of planes: 171.93 aF/um (-9.0 %)
  share between lines then: 0.4991
Voltage 0.7 V; mean gap field 0.35 MV/cm
  corner-cell field, 1 and 0.5 nm: 0.72, 0.88 MV/cm
  rough breakdown field taken: 5.0 MV/cm
Metal electron density taken: 8.0e+28 m^-3
  sharp-edge Thomas-Fermi model: screening length 0.0558 nm; gap C lowered by about 1.6 %
Long-wave roughness 1.0 nm rms, gap of single k: C up by about 0.25 %
Warming 80 K, k drift 1e-04 /K: C shift 0.8 %
all tests passed
```
